# Solution key: electron transfer at a curve crossing in a gate oxide

## Question

An electron passes from a donor trap D to an acceptor trap A in a model gate oxide. One lattice coordinate $x$ with mode mass $m$ carries the potential curves $V_D(x)$ and $V_A(x)$, which cross once, at $x=0$, with the common energy $V_c$.

**Conventions.** The forces at the crossing are $F_D=-V_D'(0)$ and $F_A=-V_A'(0)$, with their signs; they are non-zero and unequal. Energies are measured from the minimum of $V_D$, $\beta=1/(k_BT)$, and $Z_D$ is the partition function of the donor vibration. The electronic coupling $V$ is independent of $x$ and enters to second order.

(a) Find $kZ_D$ for classical motion on curves of arbitrary shape.

(b) Find the factor by which quantum motion multiplies this result when the curves are replaced by their tangents at the crossing.

(c) With the tangents of part (b), evaluate $kZ_D$ at 300 K for these assumed model parameters:

| Quantity | Assumed value |
|---|---|
| $F_D$ | 1.0 eV/Å |
| $F_A$ | 3.0 eV/Å |
| $m$ | 16 amu |
| $V_c$ | 0.5 eV |
| $V$ | 1.0 meV |

## An attempt that is wrong

**This attempt is wrong, and its final answer earns no marks.**

The classical golden rule contains $\int dx\,\delta(V_D-V_A)$. The attempt claims that the two slopes jointly open the gap, so that their magnitudes add:

$$\left|\frac{d(V_D-V_A)}{dx}\right|_{x=0}=|F_D|+|F_A| .\qquad\text{(wrong)}$$

It carries the same sum into the tunnelling factor and obtains

$$kZ_D=\frac{V^2}{\hbar^2}\sqrt{\frac{2\pi m}{\beta}}\;\frac{e^{-\beta V_c}}{|F_D|+|F_A|}\;\exp\!\left[\frac{\beta^3\hbar^2F_D^2F_A^2}{24m(|F_D|+|F_A|)^2}\right].\qquad\text{(wrong)}$$

With the parameters of part (c) this gives $kZ_D=$ 53.8 s⁻¹, which is the wrong answer.

## The symptom

Let $F_A$ approach $F_D$ while the crossing stays in place. The two tangents then merge, and their gap tends to zero at every $x$. For straight lines, $\int dx\,\delta(V_D-V_A)$ equals the length of the interval in which $|V_D-V_A|<\eta$, divided by $2\eta$. At fixed $\eta$ this length grows without bound as the lines merge, so the classical $kZ_D$ must diverge. The attempt instead gives the finite slope factor $1/(2|F_D|)$.

The numbers of part (c) show the same fault. At a distance of 0.1 Å from the crossing, the tangents are 0.200 eV apart, whereas the attempt's slope sum implies 0.400 eV.

## The faulty line

The faulty line is the derivative of the gap. Differentiation gives

$$\frac{d(V_D-V_A)}{dx}\bigg|_{x=0}=-(F_D-F_A),$$

whose magnitude is $|F_D-F_A|$. This equals $|F_D|+|F_A|$ when the forces have opposite signs. For forces of the same sign it equals $\big||F_D|-|F_A|\big|$, and this is the case in part (c).

## The mended derivation

### (a) Classical motion

With $H_{D}=p^2/2m+V_D$ and $H_{A}=p^2/2m+V_A$, the golden rule reads

$$kZ_D=\frac{V^2}{\hbar^2}\int_{-\infty}^{\infty}dt\;\mathrm{Tr}\!\left[e^{-\beta H_D}e^{iH_Dt/\hbar}e^{-iH_At/\hbar}\right].$$

In the classical limit the operators commute and the trace becomes $\int dx\,dp/(2\pi\hbar)$. The kinetic energies cancel in $H_D-H_A$, and the time integral gives $2\pi\hbar\,\delta(V_D-V_A)$. Hence

$$kZ_D=\frac{2\pi V^2}{\hbar}\int\frac{dx\,dp}{2\pi\hbar}\,e^{-\beta(p^2/2m+V_D)}\,\delta(V_D-V_A).$$

The momentum integral is $\sqrt{2\pi m/\beta}$, and the delta function gives $e^{-\beta V_c}/|F_D-F_A|$. Therefore

$$\boxed{(kZ_D)_{\rm cl}=\frac{V^2}{\hbar^2}\sqrt{\frac{2\pi m}{\beta}}\;\frac{e^{-\beta V_c}}{|F_D-F_A|}}$$

The Landau–Zener formula leads to the same expression. Its weak-coupling probability per passage at velocity $v$ is $2\pi V^2/(\hbar|v||F_D-F_A|)$. Multiplying by the thermal flux $|v|\,e^{-\beta(p^2/2m+V_c)}dp/(2\pi\hbar)$ and integrating over both directions of $p=mv$ reproduces the box.

### (b) Quantum motion on the tangents

Let $E$ be the energy measured from $V_c$. In the momentum representation $x=i\hbar\,d/dp$, and the states on the line $-F_jx$, with $j=D,A$, are

$$\psi_j(p)=\frac{1}{\sqrt{2\pi\hbar|F_j|}}\exp\!\left[\frac{i}{\hbar F_j}\left(Ep-\frac{p^3}{6m}\right)\right],$$

normalised to $\delta(E-E')$. In the overlap of $\psi_D$ and $\psi_A$ the phases subtract, which leaves the signed combination

$$\kappa=\frac1{F_A}-\frac1{F_D}=\frac{F_D-F_A}{F_DF_A}.$$

With $p_0=(2m\hbar/|\kappa|)^{1/3}$ and $\varepsilon_0=\hbar/(|\kappa|p_0)$, the integral representation of the Airy function gives

$$S(E)=\frac{p_0}{\hbar\sqrt{|F_DF_A|}}\,\mathrm{Ai}\!\left(-\frac{E}{\varepsilon_0}\right).$$

For energy-normalised states the golden rule becomes

$$kZ_D=\frac{2\pi V^2}{\hbar}\,e^{-\beta V_c}\int_{-\infty}^{\infty}dE\,e^{-\beta E}S(E)^2 .$$

Put $y=-E/\varepsilon_0$ and $s=\beta\varepsilon_0$, and use, for $s>0$,

$$\int_{-\infty}^{\infty}e^{sy}\,\mathrm{Ai}(y)^2\,dy=\frac{e^{s^3/12}}{2\sqrt{\pi s}} .$$

Since $p_0^2\sqrt{\varepsilon_0}=\hbar\sqrt{2m}/|\kappa|$, the prefactor reduces to the box of part (a). Since $\varepsilon_0^3=\hbar^2/(2m\kappa^2)$, the remaining exponential is

$$\boxed{\Gamma=\exp\!\left[\frac{\beta^3\hbar^2F_D^2F_A^2}{24m(F_D-F_A)^2}\right]}$$

and $kZ_D=\Gamma\,(kZ_D)_{\rm cl}$. The derivation holds for either relative sign of the forces.

### (c) Numbers

Energies below the donor minimum, $E<-V_c$, contribute a fraction 3.7 × 10⁻⁶ of the integral over $E$ in part (b). The force difference has magnitude 2.00 eV/Å. The classical part is $(kZ_D)_{\rm cl}=$ 75.5 s⁻¹ and the tunnelling factor is $\Gamma=$ 4.13. The correct answer for the model is

$$kZ_D=\Gamma\,(kZ_D)_{\rm cl},$$

which equals **311 s⁻¹**.

## Size of the error

Dividing the correct result by the wrong one gives

$$\frac{|F_D|+|F_A|}{|F_D-F_A|}\;\exp\!\left\{\frac{\beta^3\hbar^2F_D^2F_A^2}{24m}\left[\frac1{(F_D-F_A)^2}-\frac1{(|F_D|+|F_A|)^2}\right]\right\}.$$

For forces of the same sign both factors exceed 1, so the slip lowers the classical part and the tunnelling factor together.

| Source of the error in the gate-oxide model | Correct value divided by wrong value |
|---|---|
| Classical slope factor | 2.00 |
| Tunnelling factor | 2.90 |
| Complete $kZ_D$ | 5.79 |

The same $Z_D$ divides both results, so the wrong rate constant $k$ is also too small by a factor of 5.79.